\section*{Pinned beam heated by a current: first-mode frequency through buckling}

I want the frequency of small transverse vibration of a polysilicon beam between two hinges that cannot move apart. A steady current heats the beam, the hinges block its expansion, and the beam goes into compression. The load parameter is the \emph{blocked load} $P$, the compressive force that the heated beam would carry if it stayed straight. With $\omega_0$ the unheated first-mode frequency and $P_c$ the buckling load, I derive
\begin{equation}
\omega^2=\omega_0^2\left(1-\frac{P}{P_c}\right)\ (P<P_c),\qquad
\omega^2=2\omega_0^2\left(\frac{P}{P_c}-1\right)\ (P>P_c).
\label{eq:goal}
\end{equation}
The second expression belongs to first-mode vibration about the buckled shape.

\section*{Premises and conventions}

The beam lies along $0\le x\le L$. Its deflection is $w(x,t)$ in one plane, and its axial displacement is $u(x,t)$. A prime means $\partial/\partial x$ and a dot means $\partial/\partial t$. I assume the following.

\begin{enumerate}
\item The beam is uniform and linearly elastic, with Young's modulus $E$, density $\rho$, cross-section $A$ and second moment $I=\int z^2\,dA$, where $z$ is measured from the centroid. I write $\kappa^2=I/A$.
\item Cross-sections stay plane and normal to the centre line. Slopes are small, so the centre-line strain is $u'+\tfrac12 w'^2$ and the curvature is $w''$.
\item Axial inertia and rotary inertia are left out. There is no damping and no transverse load.
\item The hinges act at the centroid, do not move and transmit no moment: $u=w=0$ at $x=0$ and $x=L$, with free rotation.
\item The temperature rise $\theta(x)$ is steady and uniform over each cross-section. The expansion coefficient $\alpha$, like $E$, does not depend on temperature. At $\theta=0$ the straight beam is free of stress.
\end{enumerate}

The axial force $N$ is positive in tension.

\section*{Equation of motion}

At height $z$ the elastic strain is the total strain minus the thermal strain, $u'+\tfrac12w'^2-\alpha\theta-zw''$. I square it, multiply by $E/2$ and integrate over the cross-section. The cross term drops out because $\int z\,dA=0$, which leaves the elastic energy
\begin{equation}
U=\int_0^L\left[\frac{EI}{2}w''^2+\frac{EA}{2}\left(u'+\tfrac12 w'^2-\alpha\theta\right)^2\right]dx .
\label{eq:U}
\end{equation}
The axial force is
\begin{equation}
N=EA\left(u'+\tfrac12 w'^2-\alpha\theta\right),
\label{eq:N}
\end{equation}
and the kinetic energy is $T=\tfrac12\rho A\int_0^L\dot w^2\,dx$. Hamilton's principle, $\delta\int(T-U)\,dt=0$, applies because all forces here derive from $U$.

First I vary $u$. Since $T$ does not contain $u$, the condition is $\int_0^L N\,\delta u'\,dx=0$. I integrate by parts with $\delta u=0$ at the ends and get $N'=0$. The axial force is therefore the same at every $x$, although it may change in time.

That lets me eliminate $u$. I integrate \eqref{eq:N} over the length. The term $\int_0^L u'\,dx=u(L)-u(0)$ vanishes because the hinges do not move, so
\begin{equation}
N=-P+\frac{EA}{2L}\int_0^L w'^2\,dx,\qquad
P=EA\,\alpha\bar\theta,\qquad \bar\theta=\frac1L\int_0^L\theta\,dx .
\label{eq:Nw}
\end{equation}
This fixes the meaning of $P$: it is $EA$ times the blocked thermal strain, and it equals the actual compression $-N$ when $w=0$. Deflection lengthens the centre line and relieves part of the compression. Only the mean of the temperature profile enters.

Next I vary $w$. After an integration by parts in time, with $\delta w=0$ at the initial and final times, the condition reads
\begin{equation}
\int_0^L\left[\rho A\ddot w\,\delta w+EIw''\delta w''+Nw'\delta w'\right]dx=0 .
\label{eq:weak}
\end{equation}
I integrate the second term by parts twice and the third once, using $\delta w=0$ at the ends and $N'=0$. The one boundary term left is $[EIw''\delta w']_0^L$. Since $\delta w'$ is free at a hinge, $w''=0$ there. In the interior,
\begin{equation}
\rho A\ddot w+EIw''''-Nw''=0,\qquad w=w''=0\ \text{at}\ x=0,L .
\label{eq:pde}
\end{equation}

\section*{Reduction to modal coordinates}

I set $k_n=n\pi/L$ and define
\begin{equation}
q_n(t)=\frac2L\int_0^L w\,\sin k_nx\,dx,\qquad w=\sum_{n\ge1}q_n\sin k_nx .
\label{eq:modes}
\end{equation}
To project \eqref{eq:pde} I multiply it by $(2/L)\sin k_nx$ and integrate. Each boundary term from the integrations by parts contains $w$, $w''$, $\sin k_nx$ or its second derivative at an end, and all of these vanish there. Hence $w''''$ projects to $k_n^4q_n$ and $w''$ projects to $-k_n^2q_n$:
\begin{equation}
\rho A\ddot q_n+\left(EIk_n^4+Nk_n^2\right)q_n=0 .
\label{eq:proj}
\end{equation}
The slope has the cosine series $w'=\sum k_nq_n\cos k_nx$. The cosines are orthogonal, each with squared norm $L/2$, so
\begin{equation}
N=-P+\frac{EA\pi^2}{4L^2}S,\qquad S=\sum_{m\ge1}m^2q_m^2 .
\label{eq:NS}
\end{equation}

Now I introduce
\begin{equation}
P_c=\frac{\pi^2EI}{L^2},\qquad
\omega_0^2=\frac{\pi^4EI}{\rho AL^4},\qquad p=\frac{P}{P_c}.
\label{eq:scales}
\end{equation}
Two ratios follow from these definitions: $\pi^2/(\rho AL^2)=\omega_0^2/P_c$, and $EA\pi^2/(4L^2P_c)=1/(4\kappa^2)$. Dividing \eqref{eq:proj} by $\rho A$ gives
\begin{equation}
\ddot q_n+\omega_0^2n^2\left[n^2-p+\frac{S}{4\kappa^2}\right]q_n=0,\qquad n=1,2,3,\dots
\label{eq:modal}
\end{equation}
The modes couple through the single number $S$. If every $q_n$ with $n\ge2$ and its velocity start at zero, they stay at zero. Under the stated premises, motion in the first mode is thus a solution of the full set, and the one-coordinate model needs no truncation argument.

\section*{Before buckling}

About the straight state $q_n=0$ the term $Sq_n$ is of third order. The linear part of \eqref{eq:modal} gives
\begin{equation}
\omega_n^2=\omega_0^2\,n^2(n^2-p).
\label{eq:straight}
\end{equation}
For $n=1$ this is $\omega^2=\omega_0^2(1-p)$, the first half of \eqref{eq:goal}. It is the lowest frequency when $p<1$, since
\begin{equation}
n^2(n^2-p)-(1-p)=(n^2-1)(n^2+1-p)>0\quad\text{for } n\ge2 .
\end{equation}
At $p=1$ the first-mode stiffness vanishes, so $P_c$ is the buckling load. For $p>1$ the coefficient is negative: a small $q_1$ grows exponentially, and the straight state is unstable.

Dropping the cubic term in first-mode vibration requires $q_1^2\ll4\kappa^2(1-p)$. The admissible amplitude shrinks to zero as $p\to1$.

\section*{The buckled state}

In a static state each $n$ must satisfy either $q_n=0$ or
\begin{equation}
n^2-p+\frac{S}{4\kappa^2}=0 .
\label{eq:static}
\end{equation}
Since $S$ is common to all modes, \eqref{eq:static} can hold for at most one $n$. A bent equilibrium therefore contains a single sine. For $n=1$ the sum is $S=q_1^2$, and the amplitude $a$ obeys
\begin{equation}
a^2=4\kappa^2(p-1),\qquad p>1 .
\label{eq:a}
\end{equation}
Both signs of $a$ are allowed. I insert \eqref{eq:a} into \eqref{eq:NS} and find the actual force:
\begin{equation}
N=-P+P_c\frac{a^2}{4\kappa^2}=-P+(P-P_c)=-P_c .
\label{eq:Nbuck}
\end{equation}
The compression in the static buckled beam stays at $P_c$ however far the blocked load rises. This is why $P$ in the second half of \eqref{eq:goal} must be the blocked load; putting the actual compression there would give zero.

A bent equilibrium with $n\ge2$ exists for $p>n^2$. There the bracket in \eqref{eq:modal} for a small first-mode disturbance equals $1-n^2<0$, so the disturbance grows. I discard these states and keep $n=1$.

\section*{Vibration about the buckled state}

I write $q_1=a+\eta$ and leave the other $q_n$ small. For the first mode alone, \eqref{eq:a} turns the bracket in \eqref{eq:modal} into
\begin{equation}
1-p+\frac{(a+\eta)^2}{4\kappa^2}=\frac{2a\eta+\eta^2}{4\kappa^2}.
\end{equation}
Multiplying by $a+\eta$ gives the equation of motion with no term dropped:
\begin{equation}
\ddot\eta+\frac{\omega_0^2}{4\kappa^2}\left(2a^2\eta+3a\eta^2+\eta^3\right)=0 .
\label{eq:eta}
\end{equation}
The ratio of the quadratic to the linear term is $3\eta/(2a)$, so linearisation requires $|\eta|\ll|a|$. Under that condition
\begin{equation}
\omega^2=\frac{\omega_0^2a^2}{2\kappa^2}=2\omega_0^2(p-1),
\label{eq:post}
\end{equation}
which is the second half of \eqref{eq:goal}.

The stiffness comes from the change in axial force during the motion. To first order, \eqref{eq:NS} gives
\begin{equation}
\delta N=\frac{EA\pi^2}{2L^2}\,a\,\eta .
\end{equation}
At the static force $-P_c$ the bending term and the axial term in \eqref{eq:proj} cancel for $n=1$. What remains is $\delta N\,k_1^2a$, and division by $\rho A\eta$ returns \eqref{eq:post}.

For $n\ge2$ the other modes add to $S$ in second order, so the bracket multiplying $q_n$ is $n^2-p+a^2/(4\kappa^2)=n^2-1$ to lowest order. Hence
\begin{equation}
\omega_n^2=\omega_0^2\,n^2(n^2-1),\qquad n\ge2 .
\label{eq:high}
\end{equation}
These frequencies are real and do not depend on $p$. Together with \eqref{eq:post} they show that the buckled state is stable against small disturbances. The lowest of them has $\omega_2^2=12\,\omega_0^2$, so the first-mode vibration is the lowest one while $2(p-1)<12$, that is, for $1<p<7$.

\section*{Check of the factor 2 from the energy}

I repeat the result without the equation of motion. For $w=q\sin(\pi x/L)$ the uniform force $N$ makes the stretching energy equal to $LN^2/(2EA)$, so
\begin{equation}
U(q)=\frac{\pi^4EI}{4L^3}q^2+\frac{L}{2EA}\left(-P+\frac{EA\pi^2q^2}{4L^2}\right)^2 .
\end{equation}
Two derivatives give
\begin{equation}
U''(q)=\frac{\pi^2}{2L}\left[P_c-P+\frac{3EA\pi^2q^2}{4L^2}\right],
\end{equation}
where the primes on $U$ are derivatives with respect to $q$. The modal mass is $\rho A\int_0^L\sin^2(\pi x/L)\,dx=\rho AL/2$.

At $q=0$ the bracket is $P_c-P$. At $q=a$ the last term equals $3(P-P_c)$ and the bracket becomes $2(P-P_c)$. Dividing $U''$ by the modal mass reproduces both halves of \eqref{eq:goal}. In units of $P-P_c$, the factor 2 is thus the sum of $-1$ from the bending stiffness and the blocked load together, $P_c-P$, and $+3$ from the quartic energy of stretching.

\section*{From current to blocked load}

For the heated beam I add four premises. The current $i$ has uniform density over the cross-section. The resistivity $r$ and thermal conductivity $k$ are constant. Heat leaves only through the hinges, which stay at $\theta=0$. The vibration does not alter $\theta$. Steady conduction along $x$ then obeys
\begin{equation}
k\theta''+r\frac{i^2}{A^2}=0,\qquad
\theta=\frac{r\,i^2}{2kA^2}\,x(L-x),\qquad
\bar\theta=\frac{r\,i^2L^2}{12kA^2}.
\label{eq:heat}
\end{equation}
The mean follows from $\int_0^Lx(L-x)\,dx=L^3/6$.

For a rectangular section of thickness $h$ in the direction of motion, $\kappa^2=h^2/12$. I insert $\bar\theta$ into $p=EA\alpha\bar\theta/P_c=\alpha\bar\theta L^2/(\pi^2\kappa^2)$:
\begin{equation}
p=\frac{i^2}{i_c^2},\qquad i_c=\frac{\pi Ah}{L^2}\sqrt{\frac{k}{\alpha r}} .
\label{eq:ic}
\end{equation}
The modulus cancels from the buckling current, because $P$ and $P_c$ are both proportional to $E$. In terms of current,
\begin{equation}
\omega^2=\omega_0^2\left(1-\frac{i^2}{i_c^2}\right)\ (i<i_c),\qquad
\omega^2=2\omega_0^2\left(\frac{i^2}{i_c^2}-1\right)\ (i>i_c).
\label{eq:current}
\end{equation}
The frequency falls to zero at $i_c$ and then rises. By \eqref{eq:current} it regains its unheated value at $i^2=\tfrac32i_c^2$.

\section*{Numerical illustration}

I take a model polysilicon beam of length 200 $\mu$m, width 10 $\mu$m and thickness 2 $\mu$m, moving in the thickness direction. The material parameters are assumed round values: $E=$ 160 GPa, $\rho=$ 2300 kg/m$^3$, $\alpha=$ 3 $\mu$m/(m\,K), $k=$ 30 W/(m\,K) and $r=$ 20 $\Omega\,\mu$m. The results belong to this model.

From \eqref{eq:scales}, the unheated frequency is $\omega_0/2\pi=$ 189 kHz and the buckling load is $P_c=$ 263 $\mu$N. From \eqref{eq:ic}, the buckling current is $i_c=$ 2.22 mA. I evaluate one current on each side of it, with $\bar\theta$ from \eqref{eq:heat} and the frequency from \eqref{eq:current}.

\begin{center}
\begin{tabular}{lcc}
 & straight & buckled\\
\hline
current $i$ (mA) & 1.5 & 3\\
mean temperature rise $\bar\theta$ (K) & 12.5 & 50\\
$p=P/P_c$ & 0.456 & 1.82\\
blocked load $P$ ($\mu$N) & 120 & 480\\
actual static compression $-N$ ($\mu$N) & 120 & 263\\
static midpoint deflection $|a|$ ($\mu$m) & 0 & 1.05\\
frequency $\omega/2\pi$ (kHz) & 139 & 243\\
\end{tabular}
\end{center}

At the larger current $p$ lies between $\tfrac32$ and 7. The first-mode vibration is therefore above its unheated frequency and is still the lowest mode of the buckled beam. The largest static slope is $\pi |a|/L=$ 0.0165, which is below one tenth, in keeping with the small-slope premise.